# Cancellation-free evaluation of the closed-form Thomas-Fermi nuclear stopping

An arsenic ion implanted into silicon at 10 keV slows mainly by elastic collisions with silicon atoms. A simulation that follows it to rest evaluates the nuclear stopping at ever lower energies. In the Thomas-Fermi description used here this stopping has a closed form, but at low energy the form subtracts two nearly equal numbers. Between 10 and 11 eV, single-precision arithmetic can then give a stopping wrong by about 9% if the inverse hyperbolic sine in the form is coded as a logarithm, and by 0.2% if a library function is used, although the formula itself is smooth and harmless. The remedy is a short series below a fixed switch point.

## From the cross section to the closed form

Let an ion of atomic number $Z_1$, mass $M_1$ and kinetic energy $E$ hit an atom $Z_2,M_2$ at rest. The collisions are taken as elastic, binary and independent, in an amorphous target. With centre-of-mass deflection $\theta$, the energy transfer is

$$T=\gamma E\sin^2(\theta/2),\qquad \gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.$$

The reduced energy compares the centre-of-mass energy $EM_2/(M_1+M_2)$ with the Coulomb energy at one screening length $a$:

$$\epsilon=\frac{M_2}{M_1+M_2}\,\frac{aE}{Z_1Z_2e^2},\qquad
a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}}.$$

Here $a_0$ is the Bohr radius and $e^2$ is in Gaussian form, an energy times a length. The Thomas-Fermi scattering approximation assumes that the cross section depends on energy and angle through one variable, $t=\epsilon^2\sin^2(\theta/2)=\epsilon^2T/(\gamma E)$:

$$d\sigma=\pi a^2\,\frac{f(\sqrt t)}{2t^{3/2}}\,dt .$$

For $f$ we take the Winterbon-Sigmund-Sanders fit,

$$f(x)=\lambda x^{1/3}\left[1+(2\lambda x^{4/3})^{2/3}\right]^{-3/2},\qquad \lambda=1.309 .$$

This fit is the physical input; everything derived from it up to the rounding analysis is exact. At large $x$ the bracket raised to the power $-3/2$ tends to $(2\lambda x^{4/3})^{-1}$, so $f\to1/(2x)$ and $d\sigma\to\pi a^2dt/(4t^2)$. That is Rutherford scattering: for a bare Coulomb force the impact parameter $b$, in units of $a$, obeys $b^2=\cot^2(\theta/2)/(4\epsilon^2)=1/(4t)-1/(4\epsilon^2)$, and $\pi a^2|d(b^2)|$ gives the same expression.

The stopping cross section is $S=\int T\,d\sigma$. Insert $T=\gamma E\,t/\epsilon^2$, then put $t=x^2$, $dt=2x\,dx$:

$$S=\frac{\pi a^2\gamma E}{\epsilon^2}\int_0^{\epsilon^2}\frac{f(\sqrt t)}{2\sqrt t}\,dt
=\frac{\pi a^2\gamma E}{\epsilon^2}\int_0^{\epsilon}f(x)\,dx .$$

Hence

$$S=\pi a^2\gamma\frac{E}{\epsilon}\,s(\epsilon),\qquad s(\epsilon)=\frac1\epsilon\int_0^\epsilon f(x)\,dx .$$

The ratio $E/\epsilon$ is constant for a given ion and target. With atomic density $N$, the energy loss per path length is $NS$.

To do the integral, choose $v$ so that the bracket becomes $1+v^2$:

$$v=(2\lambda)^{1/3}x^{4/9},\qquad x=\frac{v^{9/4}}{(2\lambda)^{3/4}},\qquad dx=\frac94\,\frac{v^{5/4}}{(2\lambda)^{3/4}}\,dv .$$

Since $x^{1/3}=v^{3/4}/(2\lambda)^{1/4}$, the prefactors combine as

$$\lambda x^{1/3}dx=\lambda\,\frac94\,\frac{v^2}{2\lambda}\,dv=\frac98\,v^2\,dv .$$

The upper limit becomes $B=(2\lambda)^{1/3}\epsilon^{4/9}=1.3782\,\epsilon^{4/9}$. Therefore

$$s(\epsilon)=\frac{9}{8\epsilon}\,G(B),\qquad G(B)=\int_0^B\frac{v^2\,dv}{(1+v^2)^{3/2}} .$$

Write $v^2=(1+v^2)-1$. The integrand is then $(1+v^2)^{-1/2}-(1+v^2)^{-3/2}$, whose two parts are the derivatives of $\operatorname{asinh}v$ and $v/\sqrt{1+v^2}$. Both vanish at $v=0$, so

$$G(B)=\operatorname{asinh}B-\frac{B}{\sqrt{1+B^2}} .$$

Numerical integration of $f$ at $\epsilon=10^{-6},10^{-3},0.1,1,10,100$ agrees with this result to a relative $10^{-10}$.

At large $B$, $G\to\ln(2B)-1$. Since $\ln B$ contains $\frac49\ln\epsilon$, the product $\epsilon s$ grows as $\frac98\cdot\frac49\ln\epsilon=\frac12\ln\epsilon$, the Rutherford logarithm. At small $B$ the integrand is $v^2$, so $G\to B^3/3$. With $B^3=2\lambda\epsilon^{4/3}$ this gives

$$s\to\frac{9}{8\epsilon}\cdot\frac{2\lambda\epsilon^{4/3}}{3}=\frac34\lambda\epsilon^{1/3}.$$

## Where the digits go

First ask whether $G$ is inherently sensitive to its argument. A relative change $\delta$ in $B$ changes $G$ by a relative amount $(BG'/G)\,\delta$, with $G'=B^2(1+B^2)^{-3/2}$. In the integral for $G$, the factor $(1+v^2)^{-3/2}$ is smallest at the upper limit, so

$$G\ge\frac{1}{(1+B^2)^{3/2}}\int_0^Bv^2dv=\frac{B^3}{3(1+B^2)^{3/2}}
\quad\Longrightarrow\quad \frac{BG'}{G}\le3 .$$

The problem is well conditioned. Any large loss comes from the algorithm.

Let $u$ be the unit roundoff, $1.1\times10^{-16}$ in double and $6.0\times10^{-8}$ in single precision. For small $B$,

$$\operatorname{asinh}B=B-\frac{B^3}{6}+\dots,\qquad \frac{B}{\sqrt{1+B^2}}=B-\frac{B^3}{2}+\dots$$

The leading terms cancel and $B^3/3$ remains. The floating-point subtraction itself makes no error here, because the difference of two numbers within a factor of two of each other is exactly representable. What it does is expose roundings made earlier.

Those roundings can be traced. In the quotient, rounding $1+B^2$ costs at most a relative $u$, which the square root halves; the root and the division cost up to $u$ each. The total is $2.5u$ to leading order. Let the library function $\operatorname{asinh}$ have relative error $\delta_a$. Both errors multiply numbers close to $B$, so relative to the result

$$\left|\frac{\Delta G}{G}\right|\lesssim\frac{B(2.5u+|\delta_a|)}{B^3/3}=\frac{3(2.5u+|\delta_a|)}{B^2}.$$

If $\operatorname{asinh}B$ is written as $\ln(B+\sqrt{1+B^2})$, the damage is greater. The argument of the logarithm is close to 1, so its roundings are of absolute size $u$, not $uB$. Rounding $1+B^2$ contributes up to $u/2$ after the root, the root up to $u$, and the sum up to $u$. Near 1 the logarithm passes an absolute error on unchanged, so

$$\left|\frac{\Delta G}{G}\right|\lesssim\frac{2.5u}{B^3/3}=\frac{7.5u}{B^3}.$$

In double precision, for $B$ between 0.01 and 0.011, the largest errors among 300 sample points are $7.4\times10^{-12}$ for the direct form and $6.8\times10^{-10}$ for the logarithmic form. Near $B=10^{-4}$ they are $8.0\times10^{-8}$ and $7.2\times10^{-4}$. When $B$ falls a hundredfold, the first grows about $10^4$ times and the second about $10^6$ times, as the two laws require.

The end of the road is total loss. Once $B^2<u$, the sum $1+B^2$ rounds to 1 and the quotient is $B$. A correctly rounded $\operatorname{asinh}B$ is then also $B$, and the computed stopping is zero.

## The series and its remainder

For $|v|<1$ the binomial series gives

$$(1+v^2)^{-3/2}=\sum_{k=0}^\infty(-1)^kc_kv^{2k},\qquad c_0=1,\qquad \frac{c_{k+1}}{c_k}=\frac{k+3/2}{k+1}=\frac{2k+3}{2k+2}.$$

Multiply by $v^2$ and integrate term by term. Each power $v^{2k+2}$ yields $B^{2k+3}/(2k+3)$, so with $d_k=c_k/(2k+3)$

$$G(B)=\sum_{k=0}^\infty(-1)^kd_kB^{2k+3}
=\frac{B^3}{3}-\frac{3B^5}{10}+\frac{15B^7}{56}-\dots$$

$$d_0=\frac13,\qquad \frac{d_{k+1}}{d_k}=\frac{2k+3}{2k+2}\cdot\frac{2k+3}{2k+5}=\frac{(2k+3)^2}{(2k+2)(2k+5)} .$$

The denominator of the last ratio exceeds its numerator by $(4k^2+14k+10)-(4k^2+12k+9)=2k+1>0$. The coefficients therefore decrease. For $0<B<1$ the terms alternate in sign and shrink, so the error after $N$ terms is smaller than the first omitted term, $d_NB^{2N+3}$. The same property gives the lower bound $G>B^3(d_0-d_1B^2)$. Dividing,

$$\text{relative truncation error}<\frac{d_NB^{2N}}{d_0-d_1B^2}.$$

This bound rises with $B$, so it need only be imposed at the switch point $B_s$. Requiring it to be below $u$ in double precision gives $N=8$ for $B_s=0.1$, $N=15$ for $B_s=0.3$ and $N=26$ for $B_s=0.5$.

The choice of $B_s$ balances work against accuracy. Just above the switch the direct form still amplifies roundings by the ratio $\operatorname{asinh}B_s/G\approx3/B_s^2$: about 300 at 0.1, but 14 at 0.5. We take $B_s=0.5$ and $N=26$.

A second expansion avoids alternating signs. With $z=B/\sqrt{1+B^2}$, the identity $\tanh(\operatorname{asinh}B)=\sinh/\cosh=z$ gives

$$G=\operatorname{atanh}z-z=\frac{z^3}{3}+\frac{z^5}{5}+\frac{z^7}{7}+\dots$$

It converges for every finite $B$, since $z<1$, but needs a root and a division first, and it becomes slow as $z\to1$. At $B=0.01$, 0.5 and 2 its sum agrees with $G$ to a relative $10^{-12}$.

## The scheme

Set up the coefficients once, in double precision or better, and round them to the working precision.

```
setup:
    d[0] = 1/3
    for k = 0 .. N-2:
        d[k+1] = d[k]*(2k+3)^2 / ((2k+2)*(2k+5))

function G(B):                    # B >= 0
    if B < 0.5:
        y = B*B
        p = d[N-1]
        for k = N-2 down to 0:
            p = d[k] - y*p
        return B*y*p
    else:
        return asinh(B) - B/sqrt(1 + B*B)

function s(eps):
    if eps == 0: return 0
    B = (2*lambda)^(1/3) * eps^(4/9)
    return 9*G(B)/(8*eps)
```

**Cost.** With $N=26$ the loop takes 25 multiplications and 25 subtractions. Forming $y$ and the final product adds three multiplications, 53 operations in all, with no root, division or logarithm inside $G$. The direct branch takes one $\operatorname{asinh}$, one square root, one division and three elementary operations. In single precision the truncation criterion with the larger $u$ permits fewer terms; the single-precision figures below keep all 26.

**Stability.** At every $B<0.5$ the last Horner step subtracts a small correction from $1/3$: the result stays above $d_0-d_1/4=0.258$. Errors from the inner steps are multiplied by $y<1/4$ each time they move outward, so they do not accumulate. In double precision, on a few hundred sample points, the largest relative error of the series branch is $2.8\times10^{-16}$. For the whole scheme, sampled from $B=10^{-10}$ to $10^3$, it is $2.4\times10^{-15}$. Denser sampling raises these to about $4\times10^{-16}$ and $4\times10^{-15}$, the latter just above the switch. These errors refer to $G$ at the stored value of $B$; a rounding error in $B$ itself enters $G$ with a factor of at most 3. In the full routine for $s$, the rounded exponent $4/9$ adds an error that grows with $|\ln\epsilon|$: in double precision about $10^{-15}$ at $\epsilon=5\times10^{-5}$ and $2\times10^{-14}$ at $\epsilon=10^{-100}$.

**Derivative.** An integrator may need the slope of the stopping. Differentiating $\epsilon s=\int_0^\epsilon f\,dx$ gives $s+\epsilon s'=f(\epsilon)$, hence

$$\frac{ds}{d\epsilon}=\frac{f(\epsilon)-s(\epsilon)}{\epsilon}.$$

At small $\epsilon$ the numerator tends to $(1-\frac34)\lambda\epsilon^{1/3}$, so the cancellation is mild. At the maximum of $s$, near $\epsilon=0.30$ (about 63 keV for arsenic in silicon), $f=s$ and the slope passes through zero, so only its absolute error stays small there. The formula is preferable to a finite difference, which divides the rounding error of $s$ by the step: near $B_s$ in double precision the relative errors are about $10^{-14}$ for the formula and $10^{-9}$ for a central difference.

**Failure modes.**

- The series diverges for $B>1$. Vector code that evaluates both branches and then selects should feed the series $\min(B,B_s)$; otherwise large arguments can overflow in the unused branch.
- At extremely small $\epsilon$ the product $B^3$ can underflow before the division by $\epsilon$. Using $B^3/\epsilon=2\lambda\epsilon^{1/3}$, the series branch can instead return $s=\frac94\lambda\epsilon^{1/3}p$, which contains neither the small product nor the division.
- Replacing $\operatorname{asinh}$ by the logarithm is tolerable above the switch, where $B$ is not small, but restores the $u/B^3$ law if the switch is moved down.

## Arsenic in silicon from 10 keV to 10 eV

Take $Z_1=33$, $M_1=74.92$ u, $Z_2=14$, $M_2=28.09$ u and the atomic density of crystalline silicon, $49.94\ \mathrm{nm^{-3}}$. Then $a=0.01168$ nm, $\gamma=0.7933$ and $\epsilon=0.004786$ per keV. The constant multiplying $s$ in the energy loss is $N\pi a^2\gamma E/\epsilon=3546$ eV/nm.

At 10 keV, $\epsilon=0.0479$ and $B=0.357$, already inside the series region. The closed form gives $s=0.3197$ and an energy loss of $3546\times0.3197\approx1134$ eV/nm.

At 10 eV, $\epsilon=4.79\times10^{-5}$ and $B=0.01657$, so $B^2=2.75\times10^{-4}$. Two terms suffice by hand:

$$p\approx0.33333-0.3\times2.75\times10^{-4}=0.33325,$$
$$s=\tfrac94\times1.309\times(4.79\times10^{-5})^{1/3}\times0.33325\approx0.0356 .$$

The energy loss is $3546\times0.0356\approx126$ eV/nm.

Here the direct form subtracts two numbers near $1.7\times10^{-2}$ to obtain $B^3/3\approx1.5\times10^{-6}$. The table gives the largest relative errors of $G$, at the stored value of $B$, at 300 sample points between 10 and 11 eV; taken over every single-precision $B$ in that range, the single-precision entries rise to about $9\times10^{-2}$, $2\times10^{-3}$ and $2\times10^{-7}$.

| Form | Single | Double |
|---|---|---|
| logarithm | $8.0\times10^{-2}$ | $1.5\times10^{-10}$ |
| direct asinh | $1.7\times10^{-3}$ | $3.2\times10^{-12}$ |
| switched | $1.5\times10^{-7}$ | $3.1\times10^{-16}$ |

In double precision the cancellation is thus physically harmless at implantation energies. Extrapolating the measured $u/B^2$ law, the direct form would reach a 1% error near $B=3\times10^{-7}$, or $2\times10^{-10}$ eV, where the collision model has no meaning. The switch matters in single precision, and wherever a routine for $G$ must keep its stated accuracy at very small $B$.

## What the model leaves out

Accurate arithmetic does not make the stopping accurate. Two comparisons use full classical scattering. In units of $a$, for a potential energy proportional to $\Phi(r)/r$ and closest approach $r_0$,

$$s=\epsilon\int\sin^2\frac\theta2\,d(b^2),\qquad
\theta=\pi-2b\int_{r_0}^{\infty}\frac{dr}{r^2\sqrt{1-\Phi/(\epsilon r)-b^2/r^2}} .$$

The first comparison takes $\Phi$ from the Thomas-Fermi equation $\Phi''=\Phi^{3/2}/\sqrt r$ with $\Phi(0)=1$, $\Phi(\infty)=0$, and so judges the one-variable approximation and the fit $f$ together. The second takes the Ziegler-Biersack-Littmark (ZBL) universal screening,

$$\Phi=0.18175e^{-3.1998r}+0.50986e^{-0.94229r}+0.28022e^{-0.4029r}+0.02817e^{-0.20162r},$$

with the denominator of $a$ replaced by $Z_1^{0.23}+Z_2^{0.23}$. Electronic stopping is estimated by the Lindhard-Scharff formula, with ion speed $v$ and Bohr velocity $v_0$:

$$NS_e=N\,\frac{8\pi e^2a_0Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac{v}{v_0}.$$

Each entry below is a ratio to the closed-form nuclear loss at the same energy.

| Energy | TF scattering | ZBL | Electronic |
|---|---|---|---|
| 10 keV | 1.05 | 0.83 | 0.08 |
| 1 keV | 1.20 | 0.72 | 0.05 |
| 100 eV | 1.16 | 0.47 | 0.03 |
| 10 eV | 0.97 | 0.25 | 0.02 |

The near agreement of the first column at 10 eV is a crossing, not convergence. The Thomas-Fermi tail is $\Phi\to144/r^3$, so the potential falls as $r^{-4}$ and the collision distance scales as $\epsilon^{-1/4}$. The integral over $b^2$ then scales as $\epsilon^{-1/2}$, and $s\propto\epsilon^{1/2}$. The fit falls more slowly, as $\epsilon^{1/3}$, and must eventually lie above.

The ZBL column shows the largest correction. Its screening decays exponentially, while the Thomas-Fermi function falls only as a slowly steepening power (local exponent about $-1.2$ at the 10 keV head-on distance and $-2.5$ at 10 eV, still short of the limit $-3$), and slow ions probe that outer region. The effect on the path in the continuous-slowing-down approximation, $L=\int dE/(NS)$ from 10 keV to 10 eV, is smaller than on the stopping at 10 eV: 12.3 nm with the closed form and 16.6 nm with ZBL, an increase of 35%. Adding electronic stopping shortens these to 11.6 and 15.4 nm. These integrals treat the loss as continuous, whereas with $\gamma=0.79$ one collision can remove most of the energy. For discrete collisions drawn from the fitted cross section, with nuclear loss only, the mean path is about 6% shorter than the 12.3 nm above, and individual paths scatter about it by roughly 4 nm.

These parameters resemble, roughly, an ultra-shallow arsenic source-drain implant into a preamorphised layer. The path length is not the implanted depth, because deflections bend the track. In crystalline silicon, channelling breaks the assumption of random collisions and can carry ions deeper; its size is not estimated here. At low energies the binary picture itself fails. The stopping values above count every impact parameter of an isolated pair. Collisions outside the area per atom, $N^{-2/3}$, that is beyond about 0.15 nm, supply 8% of the closed-form stopping at 1 keV, 42% at 100 eV and 80% at 10 eV (1%, 10% and 37% for ZBL), so the 100 eV and 10 eV rows compare pair models rather than describe the solid. At 10 eV the head-on distance in the ZBL potential is 0.21 nm, close to the silicon bond length of 0.235 nm, so the ion meets several atoms at once. The largest transfer, 7.9 eV, is also below the rough 15 eV needed to displace a silicon atom. For depth predictions at these energies the choice of potential therefore matters far more than the last digits of $G$.

## Values computed for the example and the checks

```
lambda = 1.309; B/eps^(4/9) = 1.3782
series d0..d3 = 0.333333 0.300000 0.267857 0.243056
terms for double precision at switch B=0.1: 8
terms for double precision at switch B=0.3: 15
terms for double precision at switch B=0.5: 26
unit roundoff: double 1.110e-16, single 5.960e-08
largest condition number B G'/G = 3.0000
double, B=0.0001 to 0.00011, worst relative error: direct 8.0e-08, log 7.2e-04
double, B=0.01 to 0.011, worst relative error: direct 7.4e-12, log 6.8e-10
double, switched algorithm, B=1e-10..1e3: 2.4e-15
double, series part only, B<0.5: 2.8e-16
As: Z=33, M=74.92 u; Si: Z=14, M=28.09 u
Si atom density = 49.94 nm^-3; gamma = 0.7933
a(TF) = 0.011677 nm; a(ZBL) = 0.011512 nm
eps/E = 0.004786 per keV
energy loss / s = 3545.7 eV/nm
E=10000 eV: eps=4.7865e-02, B=0.35700, s=0.31974, loss=1133.7 eV/nm
  ratios to this loss: TF scattering 1.055, ZBL 0.835, electronic 0.079
E=1000 eV: eps=4.7865e-03, B=0.12830, s=0.16304, loss=578.1 eV/nm
  ratios to this loss: TF scattering 1.204, ZBL 0.724, electronic 0.049
E=100 eV: eps=4.7865e-04, B=0.04611, s=0.07665, loss=271.8 eV/nm
  ratios to this loss: TF scattering 1.156, ZBL 0.470, electronic 0.033
E=10 eV: eps=4.7865e-05, B=0.01657, s=0.03564, loss=126.4 eV/nm
  ratios to this loss: TF scattering 0.973, ZBL 0.249, electronic 0.022
10-11 eV worst relative error, log: single 8.0e-02, double 1.5e-10
10-11 eV worst relative error, direct: single 1.7e-03, double 3.2e-12
10-11 eV worst relative error, switched: single 1.5e-07, double 3.1e-16
double direct form reaches 1% error near B=2.8e-07, E=1.9e-10 eV
path 10 keV to 10 eV, TF nuclear only: 12.33 nm
path, TF nuclear + electronic: 11.63 nm
path, ZBL nuclear only: 16.63 nm
path, ZBL nuclear + electronic: 15.42 nm
E=100 eV: head-on distance (ZBL) 0.1328 nm, maximum transfer 79.33 eV
E=10 eV: head-on distance (ZBL) 0.2114 nm, maximum transfer 7.93 eV
Si bond length = 0.2352 nm
```
